**Conduction-band absorption and the green colour of nitrogen-doped 6H-SiC**

The program tests the cross-section area $\int\sigma\,dE=\pi e^2\hbar f/(2\varepsilon_0m_0cn_r)$, where $\sigma$ is the absorption cross-section per electron, $E$ the photon energy, $f$ the oscillator strength, $m_0$ the free-electron mass and $n_r$ the refractive index. It asserts agreement with the absorption area of a Lorentz dielectric function. Diagonalization of a one-dimensional crystal tests the impulse argument, the sum rule and the opening of folded transitions by a stacking potential. Further assertions cover the donor line's mean and spread, donor ionization, Drude absorption, valley averaging and repeated reflections in the wafer. The band positions, widths and strengths are rough inputs, not a band-structure calculation of 6H-SiC. For a 350 µm wafer with $5\times10^{18}$ cm$^{-3}$ donors, the output gives transmissions of 0.148, 0.617 and 0.065 at 450, 520 and 620 nm. The dominant wavelength is 511 nm with both absorption bands, 487 nm with the red band alone and 572 nm with the blue band alone. Halving the blue strength moves it to 497 nm, so the green hue depends on blue absorption as well as on the band near 2 eV.

## Numerical verification

```python
"""Why nitrogen-doped 6H-SiC looks green: result under test.

Electrons supplied by donors absorb by vertical transitions from the lowest
conduction band (or donor states made from it) to higher conduction bands.
For oscillator strength f per electron, the cross-section area is
    integral sigma dE = pi e^2 hbar f / (2 eps0 m0 c n_r).
Absorption near 2.0 eV together with blue absorption leaves green light.

E: photon energy; n_r: refractive index; N: donor density; d: thickness;
alpha: absorption coefficient; E_D: donor binding energy; m0: electron mass.
Material parameters are rough inputs, not a 6H-SiC band calculation.
The colour-matching functions are analytic multi-Gaussian approximations.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

q_e, hbar, m0 = const.e, const.hbar, const.m_e
c0, eps0, kB = const.c, const.epsilon_0, const.k
hc_eV_nm = const.h * c0 / q_e * 1e9
kinetic = hbar**2 / (2 * m0 * q_e) * 1e18       # eV nm^2

# Rough parameters in the regime of a conducting 6H-SiC wafer
gap, narrowed_gap = 3.0, 2.9                    # eV
donors_cm3, thickness_um, temperature = 5e18, 350.0, 300.0
index = 2.65
red_center, red_width, red_f = 2.0, 0.30, 0.10  # eV, eV FWHM, strength
blue_center, blue_width, blue_f = 2.85, 0.40, 0.10
donor_binding = 0.10                            # eV
valley_masses = np.array([0.8, 0.25, 1.8])      # in m0; last along c
valley_count = 6
mobility_cm2 = 100.0
mass_ratio = 0.5                                # lower mass / upper mass
offcut_deg = 4.0

# ---- One-dimensional crystal with a six-layer stacking period ----
layer_nm = 0.25
G = 2 * np.pi / (6 * layer_nm)
orders = np.arange(-30, 31)


def lattice(k, stacking, layer_potential=-1.0):
    """Bloch energies (eV) and plane-wave coefficients at k (1/nm)."""
    H = np.diag(kinetic * (k + orders * G)**2)
    for step, strength in ((1, stacking), (6, layer_potential)):
        H += strength * (np.eye(len(orders), k=step)
                         + np.eye(len(orders), k=-step))
    return np.linalg.eigh(H)


def strengths(stacking):
    """Oscillator strengths from the lowest k=0 state to all others."""
    energy, states = lattice(0.0, stacking)
    momentum = states.T @ (orders * G * states[:, 0])
    return 4 * kinetic * momentum[1:]**2 / (energy[1:] - energy[0])


stacking = 0.075
f_all = strengths(stacking)
f_pair = f_all[:2].sum()
h = 0.05
e_minus, e_zero, e_plus = [lattice(k, stacking)[0][0] for k in (-h, 0, h)]
inverse_mass = (e_plus - 2 * e_zero + e_minus) / (2 * kinetic * h**2)
assert abs(inverse_mass + f_all.sum() - 1) < 1e-3

# An impulse moves the wavefunction from k=0 to k=kick, same coefficients.
kick = 0.01
energy_0, states_0 = lattice(0.0, stacking)
energy_q, states_q = lattice(kick, stacking)
probability = (states_q.T @ states_0[:, 0])**2
share = probability * (energy_q - energy_0[0]) / (kinetic * kick**2)
assert abs(share[0] - inverse_mass) < 2e-3
assert abs(share[1:3].sum() - f_pair) < 2e-3
assert abs(share.sum() - 1) < 1e-5

# Purely folded transitions vanish; stacking opens them quadratically.
f_unmodulated = strengths(0.0)[:2].sum()
f_small, f_double = [strengths(w)[:2].sum() for w in (0.01, 0.02)]
folding_energy = kinetic * G**2
assert f_unmodulated < 1e-12
assert abs(f_double / f_small - 4) < 0.12
assert abs(f_small / (8 * (0.01 / folding_energy)**2) - 1) < 0.05

# ---- Absorption area, tested with a Lorentz dielectric function ----
area_per_f = (np.pi * q_e**2 * hbar
              / (2 * eps0 * m0 * c0 * index) / q_e * 1e4)  # cm^2 eV
N_m3 = donors_cm3 * 1e6
E_test = np.linspace(0.001, 200, 400001)
omega = E_test * q_e / hbar
omega_0, damping = red_center * q_e / hbar, red_width * q_e / hbar
epsilon = index**2 + (N_m3 * q_e**2 * red_f / (eps0 * m0)
                      / (omega_0**2 - omega**2 - 1j * damping * omega))
alpha_lorentz = 2 * omega * np.sqrt(epsilon).imag / c0 / 100
lorentz_area = trapezoid(alpha_lorentz, E_test)
formula_area = donors_cm3 * area_per_f * red_f
assert abs(lorentz_area / formula_area - 1) < 0.005


def band_absorption(E, center, width, strength, density):
    """Gaussian absorption band in 1/cm, with energies in eV."""
    sigma = width / np.sqrt(8 * np.log(2))
    profile = np.exp(-0.5 * ((E - center) / sigma)**2)
    profile /= sigma * np.sqrt(2 * np.pi)
    return density * area_per_f * strength * profile


# ---- Donor spectrum from explicit radial initial and final states ----
dr = 0.01                                      # donor Bohr radii
r = dr * np.arange(1, 2001)
diagonal, off = 2 / dr**2, -np.ones(len(r) - 1) / dr**2
initial_E, initial_state = eigh_tridiagonal(
    diagonal - 2 / r, off, select='i', select_range=(0, 0))
final_E, final_states = eigh_tridiagonal(
    mass_ratio * diagonal - 2 / r, mass_ratio * off)
weights = (final_states.T @ initial_state[:, 0])**2
line_energy = final_E - initial_E[0]
mean_line = weights @ line_energy
spread_line = np.sqrt(weights @ (line_energy - mean_line)**2)
assert abs(mean_line - (mass_ratio - 1)) < 0.01
assert abs(spread_line / (2 * abs(mass_ratio - 1)) - 1) < 0.025
donor_shift = mean_line * donor_binding
donor_spread = spread_line * donor_binding

# Thermal mean from the occupied density of states of a parabolic band
kT = kB * temperature / q_e
norm = quad(lambda x: np.sqrt(x) * np.exp(-x), 0, 50)[0]
mean_x = quad(lambda x: x**1.5 * np.exp(-x), 0, 50)[0] / norm
free_shift = mean_x * kT * (mass_ratio - 1)
assert abs(free_shift - 1.5 * kT * (mass_ratio - 1)) < 1e-7

# Three valley directions restore basal-plane isotropy.
valley_angles = np.arange(3) * 2 * np.pi / 3
for polarization in (0.0, 0.37, 1.1):
    average = np.mean(0.2 * np.cos(polarization - valley_angles)**2)
    assert abs(average - 0.1) < 1e-12

# ---- Donor ionization: Fermi integral against dilute mass action ----
dos_mass = np.prod(valley_masses)**(1 / 3)
dos_factor = (valley_count / (2 * np.pi**2)
              * (2 * dos_mass * m0 * kB * temperature / hbar**2)**1.5
              * 1e-6)


def free_density(eta):
    """Electron density (1/cm^3), eta = chemical potential / kT."""
    integral = quad(lambda x: np.sqrt(x) / (np.exp(x - eta) + 1), 0, 60)[0]
    return dos_factor * integral


def charge_error(eta):
    ionized = donors_cm3 / (1 + 2 * np.exp(eta + donor_binding / kT))
    return free_density(eta) - ionized


eta = brentq(charge_error, -20, 5)
free_electrons = free_density(eta)
Nc = 2 * valley_count * (dos_mass * m0 * kB * temperature
                         / (2 * np.pi * hbar**2))**1.5 * 1e-6
K = Nc / 2 * np.exp(-donor_binding / kT)
dilute_electrons = (-K + np.sqrt(K**2 + 4 * K * donors_cm3)) / 2
assert abs(free_electrons / dilute_electrons - 1) < 0.03
donor_radius = np.sqrt(kinetic / (dos_mass * donor_binding))
overlap = donor_radius * (donors_cm3 * 1e-21)**(1 / 3)

# ---- Drude absorption if every donor electron were free ----
drude_mass = 2 / np.sum(1 / valley_masses[:2])
mobility = mobility_cm2 * 1e-4
tau = mobility * drude_mass * m0 / q_e
drude_formula = (N_m3 * q_e**3
                 / (eps0 * c0 * index * (drude_mass * m0)**2
                    * omega_0**2 * mobility) / 100)
drude_epsilon = index**2 - (N_m3 * q_e**2 / (eps0 * drude_mass * m0)
                            / (omega_0**2 + 1j * omega_0 / tau))
drude_alpha = 2 * omega_0 * np.sqrt(drude_epsilon).imag / c0 / 100
assert abs(drude_alpha / drude_formula - 1) < 0.02

# ---- Wafer transmission and colour ----
wavelength = np.arange(380.0, 781.0)
reflectance = ((index - 1) / (index + 1))**2


def lobe(x, center, left, right):
    width = np.where(x < center, left, right)
    return np.exp(-0.5 * ((x - center) / width)**2)


def matching(x):
    xbar = (1.056 * lobe(x, 599.8, 37.9, 31.0)
            + 0.362 * lobe(x, 442.0, 16.0, 26.7)
            - 0.065 * lobe(x, 501.1, 20.4, 26.2))
    ybar = (0.821 * lobe(x, 568.8, 46.9, 40.5)
            + 0.286 * lobe(x, 530.9, 16.3, 31.1))
    zbar = (1.217 * lobe(x, 437.0, 11.8, 36.0)
            + 0.681 * lobe(x, 459.0, 26.0, 13.8))
    return np.array([xbar, ybar, zbar])


observer = matching(wavelength)


def chromaticity(spectrum):
    XYZ = observer @ spectrum
    return XYZ[:2] / XYZ.sum()


white = chromaticity(np.ones_like(wavelength))
assert np.max(np.abs(white - 1 / 3)) < 0.01
assert abs(wavelength[np.argmax(observer[1])] - 555) < 8


def dominant(xy):
    """Wavelength whose hue direction from white is closest to xy."""
    candidates = np.arange(430, 650, 0.25)
    XYZ = matching(candidates)
    directions = (XYZ[:2] / XYZ.sum(axis=0)).T - white
    directions /= np.linalg.norm(directions, axis=1)[:, None]
    return candidates[np.argmax(directions @ (xy - white))]


def absorption(E, density, f_red=red_f, f_blue=blue_f):
    return (band_absorption(E, red_center, red_width, f_red, density)
            + band_absorption(E, blue_center, blue_width, f_blue, density))


def slab(alpha):
    attenuation = np.exp(-alpha * thickness_um * 1e-4)
    return ((1 - reflectance)**2 * attenuation
            / (1 - reflectance**2 * attenuation**2))


def wafer(x, density=donors_cm3, f_red=red_f, f_blue=blue_f, edge=None):
    E = hc_eV_nm / x
    result = slab(absorption(E, density, f_red, f_blue))
    return result if edge is None else np.where(E < edge, result, 0.0)


# Add successive transmitted passes explicitly.
test_alpha = 20.0
one_pass = np.exp(-test_alpha * thickness_um * 1e-4)
pass_sum = sum((1 - reflectance)**2 * one_pass
               * (reflectance * one_pass)**(2 * j) for j in range(30))
assert abs(pass_sum - slab(test_alpha)) < 1e-12

xy_both = chromaticity(wafer(wavelength))
xy_red = chromaticity(wafer(wavelength, f_blue=0))
xy_blue = chromaticity(wafer(wavelength, f_red=0))
xy_undoped = chromaticity(wafer(wavelength, density=0, edge=gap))
xy_narrow = chromaticity(wafer(wavelength, edge=narrowed_gap))
xy_weak_blue = chromaticity(wafer(wavelength, f_blue=blue_f / 2))
assert 500 < dominant(xy_both) < 560
assert 475 < dominant(xy_red) < 500
assert 560 < dominant(xy_blue) < 585
assert np.linalg.norm(xy_undoped - white) < 0.02
assert 500 < dominant(xy_narrow) < 560

densities = [1e17, 1e18, donors_cm3]
color_distances = [np.linalg.norm(chromaticity(
    wafer(wavelength, density=n)) - white) for n in densities]
assert np.all(np.diff(color_distances) > 0)


def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Gap, rough input", gap, "eV")
show("Gap wavelength", hc_eV_nm / gap, "nm", ".1f")
show("Photon energy at 400 nm", hc_eV_nm / 400, "eV", ".3f")
show("Donor density", donors_cm3, "cm^-3")
show("Wafer thickness", thickness_um, "um")
show("Temperature", temperature, "K")
show("Refractive index", index)
for name, center, width, strength in (
        ("Red", red_center, red_width, red_f),
        ("Blue", blue_center, blue_width, blue_f)):
    peak = band_absorption(center, center, width, strength, donors_cm3)
    print(f"{name} band: {center:.2f} eV, FWHM {width:.2f} eV, "
          f"f {strength:.2f}")
    show(name + " band wavelength", hc_eV_nm / center, "nm", ".1f")
    show(name + " band peak alpha", peak, "cm^-1", ".1f")
show("Cross-section area for f=1", area_per_f, "cm^2 eV", ".3e")
show("Red band absorption area", formula_area, "eV/cm", ".2f")
show("1D stacking component w", stacking, "eV")
show("1D folding energy", folding_energy, "eV", ".3f")
show("1D folded strength", f_pair, "", ".4f")
show("1D m0/m*", inverse_mass, "", ".4f")
show("1D sum m0/m* + all f", inverse_mass + f_all.sum(), "", ".5f")
show("Donor binding", donor_binding, "eV")
show("Mass ratio lower/upper", mass_ratio)
show("Donor mean line shift", donor_shift, "eV", ".3f")
show("Donor line standard deviation", donor_spread, "eV", ".3f")
show("Free-carrier mean line shift", free_shift, "eV", ".3f")
show("Free electron density", free_electrons, "cm^-3", ".2e")
show("Ionized donor fraction", free_electrons / donors_cm3, "", ".3f")
show("Chemical potential from band edge", eta * kT, "eV", ".3f")
show("Donor radius times N^(1/3)", overlap, "", ".3f")
show("Mobility input", mobility_cm2, "cm2/Vs")
show("Drude alpha at 2.0 eV, all free", drude_alpha, "cm^-1", ".2f")
show("Single-surface reflectance", reflectance, "", ".3f")
for nm in (450.0, 520.0, 620.0):
    a = absorption(hc_eV_nm / nm, donors_cm3)
    print(f"At {nm:.0f} nm: alpha {a:.2f} cm^-1, T {wafer(nm):.3f}")
for label, xy in (("Both bands", xy_both), ("Red only", xy_red),
                  ("Blue only", xy_blue), ("Both bands, gap cut at 2.9 eV", xy_narrow),
                  ("Half blue strength", xy_weak_blue)):
    print(f"{label}: x {xy[0]:.3f}, y {xy[1]:.3f}, "
          f"dominant {dominant(xy):.1f} nm")
print(f"Undoped, all light above gap lost: x {xy_undoped[0]:.3f}, "
      f"y {xy_undoped[1]:.3f}")
print(f"Equal-energy white: x {white[0]:.3f}, y {white[1]:.3f}")
for density, distance in zip(densities, color_distances):
    print(f"N {density:.0e} cm^-3: xy distance from white {distance:.4f}")
inside_angle = np.arcsin(np.sin(np.radians(offcut_deg)))
show("Max E-parallel-c intensity, 4 deg off-cut, normal incidence", np.sin(inside_angle)**2,
     "fraction", ".4f")
print("done: every assertion held")
```

Printed output:

```
Gap, rough input: 3 eV
Gap wavelength: 413.3 nm
Photon energy at 400 nm: 3.100 eV
Donor density: 5e+18 cm^-3
Wafer thickness: 350 um
Temperature: 300 K
Refractive index: 2.65
Red band: 2.00 eV, FWHM 0.30 eV, f 0.10
Red band wavelength: 619.9 nm
Red band peak alpha: 64.9 cm^-1
Blue band: 2.85 eV, FWHM 0.40 eV, f 0.10
Blue band wavelength: 435.0 nm
Blue band peak alpha: 48.6 cm^-1
Cross-section area for f=1: 4.142e-17 cm^2 eV
Red band absorption area: 20.71 eV/cm
1D stacking component w: 0.075 eV
1D folding energy: 0.668 eV
1D folded strength: 0.0934
1D m0/m*: 0.8926
1D sum m0/m* + all f: 0.99995
Donor binding: 0.1 eV
Mass ratio lower/upper: 0.5
Donor mean line shift: -0.050 eV
Donor line standard deviation: 0.099 eV
Free-carrier mean line shift: -0.019 eV
Free electron density: 1.75e+18 cm^-3
Ionized donor fraction: 0.349
Chemical potential from band edge: -0.102 eV
Donor radius times N^(1/3): 0.125
Mobility input: 100 cm2/Vs
Drude alpha at 2.0 eV, all free: 2.63 cm^-1
Single-surface reflectance: 0.204
At 450 nm: alpha 41.62 cm^-1, T 0.148
At 520 nm: alpha 1.82 cm^-1, T 0.617
At 620 nm: alpha 64.85 cm^-1, T 0.065
Both bands: x 0.242, y 0.458, dominant 510.5 nm
Red only: x 0.203, y 0.287, dominant 487.0 nm
Blue only: x 0.402, y 0.440, dominant 572.2 nm
Both bands, gap cut at 2.9 eV: x 0.244, y 0.473, dominant 514.0 nm
Half blue strength: x 0.223, y 0.382, dominant 497.2 nm
Undoped, all light above gap lost: x 0.335, y 0.337
Equal-energy white: x 0.333, y 0.334
N 1e+17 cm^-3: xy distance from white 0.0032
N 1e+18 cm^-3: xy distance from white 0.0315
N 5e+18 cm^-3: xy distance from white 0.1542
Max E-parallel-c intensity, 4 deg off-cut, normal incidence: 0.0049 fraction
done: every assertion held
```
